# Choosing runs and sites in kinetic Monte Carlo of methyl removal: verification in Python

```python
"""
Result under test: N independent sites, each losing its methyl at rate k,
have a binomial number of survivors with q = exp(-k t):
    mean = N q,   variance = N q (1 - q).
A rejection-free kinetic Monte Carlo (KMC) run samples this law.
Symbols: N sites, k removal rate per site (1/s), t time (s), q survival
probability, M number of runs, gamma removal probability per O-atom hit.
Internal units are SI; printed units are stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import expm
from scipy.stats import binom, poisson, chi2

rng = np.random.default_rng(20240611)

# Rough model inputs: SiCOH surface facing a remote oxygen plasma
N = 400
M = 10000
temperature = 300.0
o_density = 1e19
site_area = 0.4e-18
gamma = 1e-4
o_mass = 15.999 * const.atomic_mass
times = np.array([4.0, 8.0, 16.0, 32.0])
t_main = 16.0

# Rate per site from kinetic theory
kT = const.k * temperature
mean_speed = np.sqrt(8 * kT / (np.pi * o_mass))
flux = o_density * mean_speed / 4
hit_rate = flux * site_area
k = gamma * hit_rate

# Flux from the one-dimensional Maxwell velocity distribution
sigma_v = np.sqrt(kT / o_mass)
half_moment = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                   0, 12)[0]
assert abs(o_density * sigma_v * half_moment / flux - 1) < 1e-8

# Survival as an explicit sum over the Poisson number of hits
hits = np.arange(0, 20001)
survive_hits = np.sum(poisson.pmf(hits, hit_rate * t_main)
                      * (1 - gamma) ** hits)
assert abs(survive_hits - np.exp(-k * t_main)) < 1e-8


def run_kmc(n_sites, rate, n_runs):
    """Removal time of every site in every run; runs advance by event."""
    intact = np.tile(np.arange(n_sites), (n_runs, 1))
    removal = np.empty((n_runs, n_sites))
    clock = np.zeros(n_runs)
    run = np.arange(n_runs)
    for n in range(n_sites, 0, -1):
        clock += -np.log(1 - rng.random(n_runs)) / (n * rate)
        slot = rng.integers(n, size=n_runs)
        site = intact[run, slot]
        removal[run, site] = clock
        intact[run, slot] = intact[run, n - 1]
    return removal


removal = run_kmc(N, k, M)


def variance_error(v, q, runs):
    """Standard error of the sample variance of a binomial variable."""
    mu4 = 3 * v**2 + v * (1 - 6 * q * (1 - q))
    return np.sqrt((mu4 - v**2 * (runs - 3) / (runs - 1)) / runs)


# Mean and variance at several times
rows = []
counts = {}
for t in times:
    q = np.exp(-k * t)
    v = N * q * (1 - q)
    n_left = np.sum(removal > t, axis=1)
    counts[t] = n_left
    mean, var = n_left.mean(), n_left.var(ddof=1)
    se_mean, se_var = np.sqrt(v / M), variance_error(v, q, M)
    assert abs(mean - N * q) < 5 * se_mean
    assert abs(var - v) < 5 * se_var
    rows.append((t, q, N * q, mean, se_mean, v, var, se_var,
                 -np.log(mean / N) / t))

q = np.exp(-k * t_main)
v = N * q * (1 - q)

# Every individual site must have the same survival probability
site_survival = np.mean(removal > t_main, axis=0)
site_z = np.max(np.abs(site_survival - q)) / np.sqrt(q * (1 - q) / M)
assert site_z < 5

# Full distribution from the master equation
n_axis = np.arange(N + 1)
generator = np.diag(-k * n_axis) + np.diag(k * n_axis[1:], 1)
p_master = expm(generator * t_main)[:, N]
pmf_error = np.max(np.abs(p_master - binom.pmf(n_axis, N, q)))
assert pmf_error < 1e-9
mu4_master = np.sum(p_master * (n_axis - N * q) ** 4)
mu4_formula = 3 * v**2 + v * (1 - 6 * q * (1 - q))
assert abs(mu4_master / mu4_formula - 1) < 1e-6

# Histogram of the KMC counts against the master-equation distribution
expected = M * p_master
observed = np.bincount(counts[t_main], minlength=N + 1)
common = expected > 20
exp_bins = np.append(expected[common], expected[~common].sum())
obs_bins = np.append(observed[common], observed[~common].sum())
chi_square = np.sum((obs_bins - exp_bins) ** 2 / exp_bins)
p_value = chi2.sf(chi_square, len(exp_bins) - 1)
assert p_value > 1e-4

# Covariance between two times on the same trajectory
t_early = 8.0
q_early = np.exp(-k * t_early)
v_early = N * q_early * (1 - q_early)
cov_formula = N * q * (1 - q_early)
cov_kmc = np.cov(counts[t_early], counts[t_main])[0, 1]
assert abs(cov_kmc - cov_formula) < 5 * np.sqrt(
    (v_early * v + cov_formula**2) / M)

# Two faulty clocks: mean waits only, and a total rate never updated
mean_wait_times = np.cumsum(1 / (k * np.arange(N, 0, -1)))
left_mean_wait = np.sum(mean_wait_times > t_main)
assert abs(left_mean_wait - N * q) < 2
frozen = np.cumsum(rng.exponential(1 / (k * N), size=(2000, N)), axis=1)
left_frozen = np.sum(frozen > t_early, axis=1).mean()
assert abs(left_frozen - N * q_early) > 20

# Neglected effect: O-atom loss along a narrow pore (diffusion estimate).
# The N sites line the first pore_length of a pore much longer than
# loss_length; their removals are taken as independent.
pore_d = 2e-9
wall_loss = 1e-3


def squared_flight(phi, theta):
    """Squared axial flight / d^2, weighted by the cosine emission law."""
    c_n = np.sin(theta) * np.cos(phi)
    c_t = np.sin(theta) * np.sin(phi)
    path = c_n / (c_n**2 + c_t**2)
    return (path * np.cos(theta)) ** 2 * c_n / np.pi * np.sin(theta)


flight2 = dblquad(squared_flight, 0, np.pi, -np.pi / 2, np.pi / 2)[0]
assert abs(flight2 - 2 / 3) < 1e-6
loss_length = pore_d / np.sqrt(3 * wall_loss)
pore_length = N * site_area / (np.pi * pore_d)
depth = (np.arange(N) + 0.5) / N * pore_length
weight = np.exp(-depth / loss_length)
q_site = np.exp(-k * t_main * weight)
pore_mean = q_site.sum()
pore_var = np.sum(q_site * (1 - q_site))
pore_naive = pore_mean * (1 - pore_mean / N)
pore_left = np.sum(removal > t_main * weight, axis=1)
assert abs(pore_left.mean() - pore_mean) < 5 * np.sqrt(pore_var / M)
assert abs(pore_left.var(ddof=1) / pore_var - 1) < 5 * np.sqrt(2 / M)

# Neglected effect: flux factor shared by all sites of a run
spread = 0.05
factor = rng.gamma(1 / spread**2, spread**2, size=M)
flux_left = np.sum(removal > t_main * factor[:, None], axis=1)
eq1 = (1 + k * t_main * spread**2) ** (-1 / spread**2)
eq2 = (1 + 2 * k * t_main * spread**2) ** (-1 / spread**2)
flux_mean = N * eq1
flux_var = N * (eq1 - eq2) + N**2 * (eq2 - eq1**2)
assert abs(flux_left.mean() - flux_mean) < 5 * np.sqrt(flux_var / M)
assert abs(flux_left.var(ddof=1) / flux_var - 1) < 5 * np.sqrt(2 / M)

# Neglected effect: removed neighbours raise the rate of a site
side = 20
grid = np.arange(N).reshape(side, side)
neighbours = np.stack([np.roll(grid, s, axis=a).ravel()
                       for a in (0, 1) for s in (1, -1)], axis=1)


def run_coupled(boost, n_runs, t_end):
    """Survivors when each removed neighbour adds boost*k to the rate."""
    rate = np.full((n_runs, N), k)
    intact = np.ones((n_runs, N), dtype=bool)
    clock = np.zeros(n_runs)
    left = np.full(n_runs, N)
    run = np.arange(n_runs)
    while True:
        cumulative = np.cumsum(rate, axis=1)
        total = cumulative[:, -1]
        clock += rng.exponential(size=n_runs) / total
        active = clock <= t_end
        if not active.any():
            return left
        left -= active
        target = rng.random(n_runs) * total
        site = np.sum(cumulative <= target[:, None], axis=1)
        intact[run, site] = False
        rate[run, site] = 0.0
        for nb in neighbours[site].T:
            rate[run, nb] += boost * k * intact[run, nb]


M_coupled = 2000
boost = 0.10
control = run_coupled(0.0, M_coupled, t_main)
coupled = run_coupled(boost, M_coupled, t_main)
assert abs(control.mean() - N * q) < 5 * np.sqrt(v / M_coupled)
assert abs(control.var(ddof=1) / v - 1) < 5 * np.sqrt(2 / M_coupled)
assert coupled.mean() < N * q - 5 * np.sqrt(v / M_coupled)

# Neglected effect: parallel removal by vacuum-ultraviolet photons
uv_flux = 1e18
uv_cross_section = 1e-21
k_uv = uv_flux * uv_cross_section
uv_mean = N * np.exp(-(k + k_uv) * t_main)

print(f"sites N = {N}, runs M = {M}, temperature = {temperature:.0f} K")
print(f"O density = {o_density*1e-6:.1e} cm^-3")
print(f"site area = {site_area*1e18:.2f} nm^2, gamma = {gamma:.1e}")
print(f"O mean speed = {mean_speed:.1f} m/s")
print(f"O flux = {flux*1e-4:.4e} cm^-2 s^-1")
print(f"hits per site = {hit_rate:.1f} s^-1")
print(f"removal rate k = {k:.5f} s^-1, lifetime 1/k = {1/k:.2f} s")
print(f"survival from sum over hits at 16 s = {survive_hits:.6f}")
order = np.argsort(removal[0])[:3]
previous = 0.0
for j, site in enumerate(order):
    now = removal[0, site]
    print(f"run 1 event {j+1}: site {site}, wait {1e3*(now-previous):.2f} ms,"
          f" mean wait {1e3/(k*(N-j)):.2f} ms")
    previous = now
for t, qq, m, mk, sm, vv, vk, sv, ka in rows:
    print(f"t = {t:.0f} s: q = {qq:.5f}, apparent k = {ka:.5f} s^-1")
    print(f"  mean: formula {m:.3f}, KMC {mk:.3f}, std error {sm:.3f}")
    print(f"  variance: formula {vv:.3f}, KMC {vk:.3f}, std error {sv:.3f}")
print(f"std deviation at 16 s = {np.sqrt(v):.3f} sites,"
      f" relative to mean = {100*np.sqrt(v)/(N*q):.2f} %")
print(f"largest single-site deviation = {site_z:.2f} std errors")
print(f"master equation vs binomial, max difference = {pmf_error:.1e}")
print(f"histogram: chi-square = {chi_square:.1f},"
      f" dof = {len(exp_bins)-1}, p = {p_value:.3f}")
print(f"covariance 8 s, 16 s: formula {cov_formula:.2f}, KMC {cov_kmc:.2f}")
print(f"mean-wait clock at 16 s: {left_mean_wait} left, variance 0")
print(f"frozen-rate clock at 8 s: {left_frozen:.2f} left on average")
print(f"pore diameter = {pore_d*1e9:.1f} nm, wall loss = {wall_loss:.1e}")
print(f"mean-square axial flight = {flight2:.5f} d^2")
print(f"O loss length = {loss_length*1e9:.1f} nm,"
      f" pore length for N sites = {pore_length*1e9:.1f} nm")
print(f"pore at 16 s: mean {pore_mean:.2f}, KMC {pore_left.mean():.2f}")
print(f"  variance {pore_var:.2f}, KMC {pore_left.var(ddof=1):.2f},"
      f" equal-q formula {pore_naive:.2f}")
print(f"shared flux spread = {100*spread:.0f} %:"
      f" mean {flux_mean:.2f}, KMC {flux_left.mean():.2f}")
print(f"  variance {flux_var:.2f}, KMC {flux_left.var(ddof=1):.2f},"
      f" ratio to binomial {flux_var/v:.3f}")
print(f"neighbour runs = {M_coupled}, boost = {100*boost:.0f} % each")
print(f"  no boost: mean {control.mean():.2f},"
      f" variance {control.var(ddof=1):.2f}")
print(f"  boost: mean {coupled.mean():.2f},"
      f" variance {coupled.var(ddof=1):.2f}")
print(f"UV flux = {uv_flux*1e-4:.1e} cm^-2 s^-1,"
      f" cross-section = {uv_cross_section*1e4:.1e} cm^2")
print(f"UV rate = {k_uv:.5f} s^-1, {100*k_uv/k:.2f} % of k,"
      f" mean at 16 s = {uv_mean:.2f}")
print("all good")
```

Output:

```
sites N = 400, runs M = 10000, temperature = 300 K
O density = 1.0e+13 cm^-3
site area = 0.40 nm^2, gamma = 1.0e-04
O mean speed = 630.1 m/s
O flux = 1.5752e+17 cm^-2 s^-1
hits per site = 630.1 s^-1
removal rate k = 0.06301 s^-1, lifetime 1/k = 15.87 s
survival from sum over hits at 16 s = 0.364897
run 1 event 1: site 207, wait 8.34 ms, mean wait 39.68 ms
run 1 event 2: site 339, wait 39.76 ms, mean wait 39.78 ms
run 1 event 3: site 16, wait 39.88 ms, mean wait 39.88 ms
t = 4 s: q = 0.77722, apparent k = 0.06302 s^-1
  mean: formula 310.887, KMC 310.872, std error 0.083
  variance: formula 69.260, KMC 69.696, std error 0.979
t = 8 s: q = 0.60407, apparent k = 0.06305 s^-1
  mean: formula 241.627, KMC 241.542, std error 0.098
  variance: formula 95.668, KMC 96.051, std error 1.351
t = 16 s: q = 0.36490, apparent k = 0.06306 s^-1
  mean: formula 145.959, KMC 145.833, std error 0.096
  variance: formula 92.699, KMC 91.748, std error 1.310
t = 32 s: q = 0.13315, apparent k = 0.06301 s^-1
  mean: formula 53.260, KMC 53.252, std error 0.068
  variance: formula 46.168, KMC 45.209, std error 0.654
std deviation at 16 s = 9.628 sites, relative to mean = 6.60 %
largest single-site deviation = 3.20 std errors
master equation vs binomial, max difference = 1.7e-16
histogram: chi-square = 31.6, dof = 47, p = 0.959
covariance 8 s, 16 s: formula 57.79, KMC 57.57
mean-wait clock at 16 s: 146 left, variance 0
frozen-rate clock at 8 s: 198.69 left on average
pore diameter = 2.0 nm, wall loss = 1.0e-03
mean-square axial flight = 0.66667 d^2
O loss length = 36.5 nm, pore length for N sites = 25.5 nm
pore at 16 s: mean 195.60, KMC 195.50
  variance 98.00, KMC 97.89, equal-q formula 99.95
shared flux spread = 5 %: mean 146.14, KMC 146.08
  variance 146.68, KMC 145.40, ratio to binomial 1.582
neighbour runs = 2000, boost = 10 % each
  no boost: mean 146.64, variance 94.12
  boost: mean 124.98, variance 101.97
UV flux = 1.0e+14 cm^-2 s^-1, cross-section = 1.0e-17 cm^2
UV rate = 0.00100 s^-1, 1.59 % of k, mean at 16 s = 143.64
all good
```
